# The Lu–Lewis Relation for a Thick Elastic Deposit on Quartz: test program

```python
"""
Result under test: thickness-shear resonance of quartz carrying an elastic film,
    R*tan(n*pi*x) = tan(n*pi*R*mu*(1-x)),
and its thin-film series
    x = mu - mu**2 + (1 + n**2*pi**2*(R**2-1)/3)*mu**3 + ...
x  : fractional frequency drop, 1 - f/(n*f_bare)
mu : film areal mass / quartz areal mass
R  : quartz acoustic impedance / film acoustic impedance
n  : overtone number (1 is the fundamental)
Finite elements supply resonances without using this relation.
Material inputs are rough typical values, in SI units unless named otherwise.
"""
import numpy as np
import mpmath as mp
from numpy.polynomial import legendre
from scipy.constants import epsilon_0
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import jn_zeros

mp.mp.dps = 40


def continuous_phase(theta, R):
    """Angle whose tangent is R*tan(theta), continued from zero."""
    s, c = np.sin(theta), np.cos(theta)
    return theta + np.arctan2((R - 1) * s * c, c * c + R * s * s)


def read_mass(x, R, n=1):
    return continuous_phase(n * np.pi * x, R) / (n * np.pi * R * (1 - x))


def solve_shift(mu, R, n=1):
    def mismatch(x):
        return (n * np.pi * R * mu * (1 - x)
                - continuous_phase(n * np.pi * x, R))
    return brentq(mismatch, 0.0, 1.0, xtol=1e-14)


def layer_matrices(length, density, modulus, degree):
    """Mass and stiffness matrices from the elastic energies of one layer."""
    nodes = -np.cos(np.pi * np.arange(degree + 1) / degree)
    points, weights = legendre.leggauss(degree + 2)
    coefficients = np.linalg.inv(legendre.legvander(nodes, degree))
    values = legendre.legvander(points, degree) @ coefficients
    slopes = legendre.legval(points, legendre.legder(coefficients)).T
    mass = density * length / 2 * values.T @ (weights[:, None] * values)
    stiffness = 2 * modulus / length * slopes.T @ (weights[:, None] * slopes)
    return mass, stiffness


def element_frequencies(mu, R=1.0, film_density=3.4, coupling=0.0, rigid=False):
    """Frequencies over bare elastic fundamental, from diagonalization.

    Quartz density, modulus and thickness are one. coupling subtracts
    the energy that a plate loses when its two electrodes are shorted.
    """
    quartz_degree, film_degree = 20, 12
    mass_q, stiff_q = layer_matrices(1.0, 1.0, 1.0, quartz_degree)
    has_film = mu > 0 and not rigid
    size = quartz_degree + 1 + (film_degree if has_film else 0)
    mass, stiffness = np.zeros((size, size)), np.zeros((size, size))
    q = quartz_degree + 1
    mass[:q, :q] = mass_q
    stiffness[:q, :q] = stiff_q
    if has_film:
        mass_f, stiff_f = layer_matrices(
            mu / film_density, film_density,
            1 / (R * R * film_density), film_degree)
        mass[quartz_degree:, quartz_degree:] += mass_f
        stiffness[quartz_degree:, quartz_degree:] += stiff_f
    elif rigid:
        mass[quartz_degree, quartz_degree] += mu
    difference = np.zeros(size)
    difference[0], difference[quartz_degree] = -1, 1
    stiffness -= coupling * np.outer(difference, difference)
    squared = eigh(stiffness, mass, eigvals_only=True)
    return np.sqrt(squared[1:7]) / np.pi


# Direct diagonalization against the resonance relation and mass inversion.
largest_difference = 0.0
for mu, R, n in [(0.05, 0.34, 1), (0.10, 0.34, 3), (0.08, 1.8, 5),
                 (0.6, 0.5, 1), (2.0, 1.7, 1), (2.0, 0.5, 3)]:
    x_elements = 1 - element_frequencies(mu, R)[n - 1] / n
    x_relation = solve_shift(mu, R, n)
    difference = abs(x_elements - x_relation)
    largest_difference = max(largest_difference, difference)
    assert difference < 2e-7
    assert abs(read_mass(x_elements, R, n) / mu - 1) < 1e-5
    other_density = element_frequencies(mu, R, film_density=0.7)[n - 1] / n
    assert abs((1 - other_density) - x_elements) < 2e-7

for mu in (0.08, 0.7, 2.0):
    matched = 1 - element_frequencies(mu, 1.0)[0]
    assert abs(matched - mu / (1 + mu)) < 2e-7
for mu, n in ((0.05, 1), (0.08, 3)):
    x_rigid = 1 - element_frequencies(mu, rigid=True)[n - 1] / n
    assert abs(np.tan(n * np.pi * x_rigid)
               - n * np.pi * mu * (1 - x_rigid)) < 1e-6

# High-precision roots against the series, including the origin of its square.
for n in (1, 3):
    for R in (mp.mpf('0.35'), mp.mpf('1'), mp.mpf('2')):
        mu = mp.mpf('1e-6')

        def determinant(x):
            theta = n * mp.pi * x
            film_phase = n * mp.pi * R * mu * (1 - x)
            return (R * mp.sin(theta) * mp.cos(film_phase)
                    - mp.cos(theta) * mp.sin(film_phase))

        x = mp.findroot(determinant, (mu, mu * (1 - 2 * mu)))
        impedance_term = n**2 * mp.pi**2 * (R**2 - 1) / 3
        assert abs((x - mu) / mu**2 + 1) < 1e-3
        assert abs((x - mu + mu**2) / mu**3 - 1 - impedance_term) < 2e-3
        s = mu / (1 + mu)
        compact = s + impedance_term * s**3 * (1 - s)
        assert abs((x - compact) / s**4) < 0.1
        frozen = mp.atan(mp.tan(n * mp.pi * R * mu) / R) / (n * mp.pi)
        assert abs((frozen - mu) / mu**2) < 1e-3
        drop = mp.mpf('1e-6')
        mass = (mp.atan(R * mp.tan(n * mp.pi * drop))
                / (n * mp.pi * R * (1 - drop)))
        inverse_cubic = (mass - drop - drop**2) / drop**3
        assert abs(inverse_cubic - 1 + impedance_term) < 2e-3

# Cobalt plating example.
f_bare = 5e6
rho_q, G_q = 2650.0, 29.5e9
rho_f, G_f = 8900.0, 75e9
Z_q, Z_f = np.sqrt(rho_q * G_q), np.sqrt(rho_f * G_f)
R = Z_q / Z_f
d_q = np.sqrt(G_q / rho_q) / (2 * f_bare)
quartz_mass = rho_q * d_q
impedance_term = np.pi**2 * (R**2 - 1) / 3

print(f"bare frequency {f_bare/1e6:.3f} MHz")
print(f"quartz density {rho_q/1000:.3f} g/cm3; shear modulus {G_q/1e9:.1f} GPa")
print(f"cobalt density {rho_f/1000:.3f} g/cm3; shear modulus {G_f/1e9:.1f} GPa")
print(f"quartz impedance {Z_q/1e6:.4f} MPa s/m")
print(f"cobalt impedance {Z_f/1e6:.4f} MPa s/m")
print(f"Z-ratio R {R:.5f} (dimensionless)")
print(f"quartz thickness {d_q*1e6:.3f} um")
print(f"quartz areal mass {quartz_mass*100:.4f} mg/cm2")
print(f"cubic coefficient {1+impedance_term:.5f} (dimensionless)")
print(f"largest element-relation difference {largest_difference:.1e} (fraction)")

for thickness_um in (1.0, 2.0, 5.0, 10.0):
    mu = rho_f * thickness_um * 1e-6 / quartz_mass
    x = solve_shift(mu, R)
    x_elements = 1 - element_frequencies(mu, R)[0]
    assert abs(x - x_elements) < 2e-7
    s = mu / (1 + mu)
    quadratic = mu - mu**2
    cubic = quadratic + (1 + impedance_term) * mu**3
    compact = s + impedance_term * s**3 * (1 - s)
    assert abs(compact - x) < abs(quadratic - x) < abs(mu - x)
    print(f"{thickness_um:.0f} um: mass ratio {mu:.6f}; drop {x:.6f} (fractions)")
    print(f"  exact shift {-f_bare*x/1000:.3f} kHz; linear {-f_bare*mu/1000:.3f} kHz")
    print(f"  quadratic {-f_bare*quadratic/1000:.3f} kHz; "
          f"cubic {-f_bare*cubic/1000:.3f} kHz")
    print(f"  compact {-f_bare*compact/1000:.3f} kHz; "
          f"linear reading {thickness_um*x/mu:.4f} um")

film_thickness = 5e-6
mu = rho_f * film_thickness / quartz_mass
x = solve_shift(mu, R)
linear_error = 100 * (x / mu - 1)
endpoint = 5 * read_mass(mu, R) / mu
print(f"5 um areal mass {rho_f*film_thickness*100:.4f} mg/cm2")
print(f"5 um loaded frequency {f_bare*(1-x)/1e6:.6f} MHz")
print(f"5 um quadratic term {f_bare*mu**2/1000:.3f} kHz")
print(f"5 um cubic term {-f_bare*(1+impedance_term)*mu**3/1000:.3f} kHz")
print(f"linear reading error {linear_error:.3f} %")
print(f"actual thickness at linear 5 um endpoint {endpoint:.4f} um")
print(f"matched-impedance reading error {100*(read_mass(x, 1.0)/mu-1):.3f} %")


def reading_error(reference, loaded):
    return 100 * (read_mass(1 - loaded / reference, R) / mu - 1)


# Reading errors here and below use the true quartz areal mass, not a value
# inferred from the reference frequency.
# Shorted piezoelectric plate, with an independent bare-plate check.
# The mass of the electrodes is left out.
piezo_constant, relative_permittivity = 0.095, 4.5
coupling = piezo_constant**2 / (relative_permittivity * epsilon_0 * G_q)
bare_piezo = element_frequencies(0, coupling=coupling)[0]
bare_phase = np.pi * bare_piezo
assert abs(2 * coupling * np.tan(bare_phase / 2) / bare_phase - 1) < 1e-6
loaded_piezo = element_frequencies(mu, R, coupling=coupling)[0]
piezo_error = reading_error(bare_piezo, loaded_piezo)

# A viscous liquid outside the film, solved for complex resonance frequency.
bath_density, bath_viscosity = 1000.0, 1e-3


def wet_frequency(mass_ratio, viscosity):
    film_impedance = 1 / R
    start = 1 - (solve_shift(mass_ratio, R) if mass_ratio else 0)

    def balance(y):
        liquid = mp.sqrt(2j * mp.pi * f_bare * y
                         * bath_density * viscosity) / Z_q
        tangent = mp.tan(mp.pi * R * mass_ratio * y)
        load = (film_impedance * (liquid + 1j * film_impedance * tangent)
                / (film_impedance + 1j * liquid * tangent))
        return 1j * mp.tan(mp.pi * y) + load

    root = mp.findroot(balance, (mp.mpc(start, 1e-5),
                                 mp.mpc(start - 1e-4, 1e-4)))
    return float(mp.re(root))


bare_wet = wet_frequency(0, bath_viscosity)
loaded_wet = wet_frequency(mu, bath_viscosity)
bare_wet_shift = f_bare * (bare_wet - 1)
thin_liquid_shift = -f_bare**1.5 * np.sqrt(
    bath_density * bath_viscosity / (np.pi * rho_q * G_q))
assert abs(bare_wet_shift / thin_liquid_shift - 1) < 2e-3
assert abs(wet_frequency(mu, 1e-18) - (1 - x)) < 1e-8
bath_error = reading_error(bare_wet, loaded_wet)

# Rough estimates for effects that need more than the one-dimensional model.
# The temperature estimate covers the crystal's own drift, not the change in
# bath viscosity. The lateral estimate gives both layers the quartz shear speed
# sideways. A real AT-cut plate is stiffer sideways, and its reading error at
# this mode radius is larger, roughly 1.2 to 2.3 % low.
film_stress, stress_coefficient = 300e6, 3e-11
stress_fraction = stress_coefficient * film_stress * film_thickness / d_q
stress_error = abs(reading_error(1, (1 - x) * (1 - stress_fraction)))
temperature_change, temperature_coefficient = 10.0, 1e-6
thermal_fraction = temperature_change * temperature_coefficient
thermal_error = abs(reading_error(1, (1 - x) * (1 - thermal_fraction)))
mode_radius = 3e-3
lateral = jn_zeros(0, 1)[0] * d_q / (np.pi * mode_radius)
lateral_error = reading_error(np.hypot(1, lateral), np.hypot(1 - x, lateral))
held_liquid_thickness = 100e-9
roughness_error = (100 * bath_density * held_liquid_thickness
                   / (rho_f * film_thickness))
modulus_error = 100 * (read_mass(x, R / np.sqrt(1.2)) / mu - 1)
for error in (piezo_error, bath_error, stress_error, thermal_error,
              lateral_error, roughness_error, modulus_error):
    assert abs(error) < abs(linear_error)

print(f"piezo inputs {piezo_constant:.3f} C/m2; "
      f"permittivity {relative_permittivity:.1f} (relative)")
print(f"piezo coupling {coupling:.5f} (dimensionless)")
print(f"shorted-electrode reading error {piezo_error:.4f} %")
print(f"bath density {bath_density/1000:.1f} g/cm3; "
      f"viscosity {bath_viscosity*1000:.1f} mPa s")
print(f"bare crystal bath shift {bare_wet_shift:.2f} Hz")
print(f"bath reading error, wet reference {bath_error:.5f} %")
print(f"film stress {film_stress/1e6:.0f} MPa; "
      f"coefficient {stress_coefficient:.1e} 1/Pa")
print(f"film stress reading error size {stress_error:.4f} %")
print(f"temperature change {temperature_change:.0f} K; "
      f"drift {temperature_coefficient*1e6:.1f} ppm/K")
print(f"temperature reading error size {thermal_error:.4f} %")
print(f"lateral mode radius {mode_radius*1000:.1f} mm")
print(f"lateral mode reading error {lateral_error:.4f} %")
print(f"liquid held in roughness {held_liquid_thickness*1e9:.0f} nm")
print(f"roughness reading error {roughness_error:.4f} %")
print(f"reading error if film modulus is set 20 % high {modulus_error:.4f} %")
print("no test failed")
```

Printed output:

```
bare frequency 5.000 MHz
quartz density 2.650 g/cm3; shear modulus 29.5 GPa
cobalt density 8.900 g/cm3; shear modulus 75.0 GPa
quartz impedance 8.8417 MPa s/m
cobalt impedance 25.8360 MPa s/m
Z-ratio R 0.34222 (dimensionless)
quartz thickness 333.648 um
quartz areal mass 88.4166 mg/cm2
cubic coefficient -1.90457 (dimensionless)
largest element-relation difference 1.7e-11 (fraction)
1 um: mass ratio 0.010066; drop 0.009963 (fractions)
  exact shift -49.814 kHz; linear -50.330 kHz
  quadratic -49.823 kHz; cubic -49.814 kHz
  compact -49.814 kHz; linear reading 0.9898 um
2 um: mass ratio 0.020132; drop 0.019713 (fractions)
  exact shift -98.564 kHz; linear -100.660 kHz
  quadratic -98.633 kHz; cubic -98.556 kHz
  compact -98.564 kHz; linear reading 1.9584 um
5 um: mass ratio 0.050330; drop 0.047617 (fractions)
  exact shift -238.087 kHz; linear -251.649 kHz
  quadratic -238.984 kHz; cubic -237.770 kHz
  compact -238.070 kHz; linear reading 4.7305 um
10 um: mass ratio 0.100660; drop 0.089511 (fractions)
  exact shift -447.554 kHz; linear -503.299 kHz
  quadratic -452.637 kHz; cubic -442.924 kHz
  compact -447.178 kHz; linear reading 8.8924 um
5 um areal mass 4.4500 mg/cm2
5 um loaded frequency 4.761913 MHz
5 um quadratic term 12.665 kHz
5 um cubic term 1.214 kHz
linear reading error -5.389 %
actual thickness at linear 5 um endpoint 5.3040 um
matched-impedance reading error -0.659 %
piezo inputs 0.095 C/m2; permittivity 4.5 (relative)
piezo coupling 0.00768 (dimensionless)
shorted-electrode reading error 0.2581 %
bath density 1.0 g/cm3; viscosity 1.0 mPa s
bare crystal bath shift -713.42 Hz
bath reading error, wet reference -0.01294 %
film stress 300 MPa; coefficient 3.0e-11 1/Pa
film stress reading error size 0.2869 %
temperature change 10 K; drift 1.0 ppm/K
temperature reading error size 0.0213 %
lateral mode radius 3.0 mm
lateral mode reading error -0.7837 %
liquid held in roughness 100 nm
roughness reading error 0.2247 %
reading error if film modulus is set 20 % high 0.0148 %
no test failed
```
